One dispersionless phonon leaves electron energy ladders out of mutual equilibrium

**1. Definitions and conventions**

Electrons occupy a uniform band with energy E(k) ≥ 0, measured from the band minimum and unbounded above. The occupation per spin state is f(k), and f ≪ 1 except in section 5. There is no electric field. The only scattering is by one phonon branch of fixed energy ħω, independent of wave number and held in equilibrium at temperature T. With β = 1/kT, its occupation is

N = 1/(exp(βħω) − 1).

The golden rule gives the rate from k to k′, with E = E(k) and E′ = E(k′):

S(k→k′) = w(k,k′)[N δ(E′ − E − ħω) + (N+1) δ(E′ − E + ħω)].

The first term is absorption, the second emission. The reverse of an absorption is an emission with the same squared matrix element, so w(k,k′) = w(k′,k). Apart from this symmetry, w may depend on direction and momentum transfer in any way. The total rate out of a state, Γ(k), is assumed bounded.

A **ladder** is the set of energies ε + nħω, with 0 ≤ ε < ħω and n = 0, 1, 2, … The claim is that

f(k) = exp(−βE) g(E), with g(E + ħω) = g(E) for E ≥ 0,

is stationary for any positive, bounded g. Full equilibrium is the special case of constant g.

**2. Stationarity, pair by pair**

The Boltzmann equation is

df(k)/dt = Σ_k′ [S(k′→k) f(k′) − S(k→k′) f(k)].

Consider first the partners k′ on the upper shell, E′ = E + ħω. Electrons arrive from there by emission and leave for it by absorption, so the contribution of one partner is

w δ(E′ − E − ħω)[(N+1) f(k′) − N f(k)].

The definition of N gives (N+1)/N = exp(βħω), hence

(N+1) exp(−β(E + ħω)) = N exp(−βE).

Write f = exp(−βE) h(k), which is no restriction. The contribution becomes

w δ(E′ − E − ħω) N exp(−βE)[h(k′) − h(k)].

Partners on the lower shell, E′ = E − ħω, supply electrons by absorption and receive them by emission:

w δ(E′ − E + ħω)[N f(k′) − (N+1) f(k)].

Since N exp(−β(E − ħω)) = (N+1) exp(−βE), this equals

w δ(E′ − E + ħω)(N+1) exp(−βE)[h(k′) − h(k)].

Both results are contained in

exp(−βE) dh(k)/dt = Σ_k′ J(k,k′)[h(k′) − h(k)], where J(k,k′) = exp(−βE) S(k→k′) = J(k′,k).

J is the flow from k to k′ in equilibrium. If h = g(E) has period ħω, then h(k′) = h(k) for every coupled pair and each term vanishes separately. The band edge causes no difficulty: for E < ħω there is no lower shell, so emission and its reverse are both absent.

The period matters. On an energy grid with the parameters of section 8, g = 1 + 0.8 cos(2πE/P) was inserted into the collision operator. The largest net rate, relative to the largest outgoing flow, was 7.5×10⁻¹⁶ for P = 36 meV, the phonon energy, and 0.415 for P = 30 meV.

**3. No other stationary states**

Define F = Σ_k exp(−βE) h², assumed finite. Then

dF/dt = 2 Σ_k exp(−βE) h dh/dt = 2 Σ_k Σ_k′ J h(k)[h(k′) − h(k)].

Exchange the names k and k′, use the symmetry of J, and average the two forms:

dF/dt = Σ_k Σ_k′ J {h(k)[h(k′) − h(k)] + h(k′)[h(k) − h(k′)]}
= −Σ_k Σ_k′ J [h(k) − h(k′)]².

Every term is non-positive, so a stationary state needs h(k) = h(k′) for every coupled pair. Suppose now that w > 0 for all pairs on shells ħω apart. Two states on the same shell share partners on the next shell up, so they have the same h. Thus h depends on energy alone, and equality between successive shells makes it periodic. The phonon removes every anisotropy within a shell, but it cannot compare one ladder with another.

This was tested on 120 k vectors: 20 energy shells, 9 meV apart, with six random directions on each and w proportional to 1/|k − k′|². A 36 meV phonon divides these shells into 36/9 = 4 ladders. The collision matrix has four independent stationary states, and they span the same space as the Boltzmann factor restricted to each ladder. For a random h, dF/dt from the evolved distribution divided by the formula is 1.0000004.

**4. The final state from given initial data**

Let χ(E) be any function of period ħω. Multiply the Boltzmann equation by χ, sum over k, and exchange names in the gain term:

d/dt Σ_k χ(E) f(k) = Σ_k Σ_k′ S(k→k′) f(k)[χ(E′) − χ(E)] = 0,

because each collision changes E by ±ħω. With χ concentrated at one offset ε, this says that the ladder population

n(ε) = Σ_n D(ε + nħω) f(ε + nħω)

is constant. Here D is the density of states and f is averaged over the shell.

To see that the stationary state is reached, use the inner product (a,b) = Σ_k exp(−βE) a b. The operator L defined by dh/dt = Lh is symmetric because J is, and

(h, −Lh) = ½ Σ_k Σ_k′ J [h(k) − h(k′)]² ≥ 0.

Since (a − b)² ≤ 2a² + 2b² and Σ_k′ J = exp(−βE) Γ(k), this quantity is at most 2Γ_max F, so L is bounded. Its spectral decomposition gives h(t) as a superposition of parts that vary as exp(−λt) with λ ≥ 0. Parts with λ > 0 die out, and the part with λ = 0 remains, which section 3 showed to be periodic. Its value follows from the conserved populations:

n(ε) = g(ε) Z(ε), Z(ε) = Σ_n D(ε + nħω) exp(−β(ε + nħω)),

g(ε) = n(ε)/Z(ε).

Full equilibrium is reached if and only if the initial n(ε) is proportional to Z(ε). The argument does not supply a single decay rate for all initial states.

Two limits show what survives. For kT ≪ ħω and fixed ε > 0, the lowest rung dominates Z(ε), and the electrons end near energy ε, whatever the small thermal energy may be. For kT ≫ ħω, the sum over rungs approaches an integral, Z(ε) ≈ (1/ħω) ∫ D exp(−βE) dE, independent of ε. The mean energy of each ladder then approaches the equilibrium value, yet the structure of n(ε) is still carried unchanged into g(ε). A correct mean energy therefore does not prove thermalisation.

**5. Pauli blocking**

Nondegeneracy simplifies the formula but is not the cause of the effect. With blocking, the upper-shell bracket becomes

(N+1) f(k′)[1 − f(k)] − N f(k)[1 − f(k′)].

Divide by [1 − f(k)][1 − f(k′)] and set r = f/(1 − f). The result, (N+1) r(k′) − N r(k), has the form of section 2, and the lower shell works the same way. The stationary family is therefore

f/(1 − f) = exp(−βE) g(E).

Constant g = exp(βμ) gives the Fermi-Dirac distribution with chemical potential μ. On the 120-state model with g = 1 + 0.7 cos(2πE/ħω), the largest mismatch between arrivals and departures, relative to the largest departure rate, is 1.6×10⁻¹⁵. The unblocked form f = 0.5 exp(−βE) g, used with blocking switched on, gives 0.595.

**6. What a second process changes**

Elastic scattering leaves E, and hence every ladder population, unchanged. Adding acoustic scattering in the elastic approximation therefore does not cure the defect.

A second dispersionless phonon at the same T, coupling all pairs on its own shells, imposes a second period on g. Let the energies be pa and qa, with p and q integers without a common factor. Non-negative integers u and v exist with up − vq = 1. Taking the u upward steps first keeps the energy non-negative, and the walk ends at E + a. The remaining period is thus a, the greatest common divisor. In the 120-state model, adding an 18 meV phonon to the 36 meV one leaves two stationary states, and adding a 27 meV phonon instead leaves one, as 18/9 = 2 and 9/9 = 1 require. If the ratio of the energies is irrational, the combined shifts are dense, and a continuous g must be constant.

**7. Rates for polar coupling**

For a parabolic band of mass m, write Δ = 1/ε∞ − 1/εs, from the high-frequency and static relative permittivities. The coupling follows from electrostatics. Let M_q be the matrix element for one phonon of wave number q, and let V be the volume. For two fixed electrons at separation r, completing the square in the phonon amplitudes gives the interaction −Σ_q (2|M_q|²/ħω) cos(q·r). It must equal the lattice part of the Coulomb energy, −Σ_q [e²Δ/(ε₀Vq²)] cos(q·r). Hence

|M_q|² = e²ħωΔ/(2ε₀Vq²).

Replace the sum over k′ by V/(2π)³ times an integral. The azimuth gives 2π, and k′dk′ = m dE′/ħ² removes the delta function. With c the cosine of the scattering angle,

∫ dc/(k² + k′² − 2kk′c) = (1/kk′) ln[(k + k′)/|k − k′|], for c from −1 to 1.

Collecting factors,

R(E→E′) = (2π/ħ)(e²ħωΔ/2ε₀)(1/4π²)(mk′/ħ²)(1/kk′) ln[(k + k′)/|k − k′|]
= e²ωmΔ/(4πε₀ħ²k) · ln[(k + k′)/|k − k′|].

The absorption rate is N R(E→E+ħω), and the emission rate is (N+1) R(E→E−ħω). Since D is proportional to k, the product D(E) R(E→E′) is symmetric, as detailed balance needs. Direct integration with the delta function replaced by a Gaussian of standard deviation 0.2 meV agreed with R within 0.1% for 20→56, 56→20 and 164→128 meV.

For implementation, choose an energy step that divides ħω, so that collisions map bins onto bins. Interpolation between bins of different ε would mix ladders artificially. The sums of bin populations over each ladder should stay constant, which checks the energy bookkeeping. They do not test the ratio of emission to absorption. For that, check that final occupations one phonon energy apart have the ratio exp(−βħω).

**8. Worked example: a packet in GaAs**

The inputs are rough values for the Γ valley of GaAs: ħω = 36 meV, m = 0.067 free-electron masses, ε∞ = 10.9, εs = 12.9 and T = 300 K. Then kT = 25.85 meV, ħω/kT = 1.393, and N = 1/(4.025 − 1) = 0.331. The grid has 1 meV bins up to 720 meV. The initial packet is a Gaussian in energy, centred at 164 meV with standard deviation 5 meV. Since 164 = 4×36 + 20, it sits mainly on ladders near ε = 20 meV.

Absorption at 20 meV proceeds at 2.39 per ps and emission at 56 meV at 5.76 per ps. Weighted with √E, their ratio is (4.47×2.39)/(7.48×5.76) = 0.248, which is exp(−1.393).

The mean energy falls from 164 meV to 56.2 meV at 1 ps and 41.7 meV at 2 ps, and settles at 39.6 meV. Define the distance between two distributions as half the summed absolute difference of their bin populations. The distance to the predicted ladder state drops below 0.01 after 2.25 ps and is 7.5×10⁻¹⁵ at 30 ps. The distance to full equilibrium is then still 0.445.

The mean energy hides this, since its equilibrium value is 38.8 meV. The closeness belongs to this packet: single ladders have mean energies from 32 to 53 meV. With g = 1 for full equilibrium, the final g is 0.009, 0.58, 2.83 and 0.58 at offsets 2.5, 11.5, 20.5 and 29.5 meV. Occupations at 20.5 and 56.5 meV, one phonon energy apart, give a temperature of 300.00 K. Yet f(20.5 meV)/f(10.5 meV) = 4.79, where equilibrium would give exp(−10/25.85) = 0.68. This is a local inversion beside a perfect lattice temperature.

**9. How long the ladders last**

Small random energy exchanges with diffusion coefficient D_E make the first harmonic of g decay at the rate D_E(2π/ħω)². Its inverse is used below as a smearing time. Drift is neglected, so these are orders of magnitude.

- Acoustic phonons: let v_s be the sound speed, ρ the density and Ξ the deformation potential. For kT much larger than the acoustic phonon energy, absorption and emission together have V|M|² = Ξ²kT/(ρv_s²). The density of states mk/(2π²ħ²) then gives the rate Γ_ac = Ξ²kTmk/(πħ³ρv_s²). Isotropic scattering has mean q² = 2k², so D_E = ½Γ_ac(ħv_s)²·2k². With Ξ = 7 eV, ρ = 5300 kg/m³ and v_s = 5200 m/s, the time is about 210 ps.
- Electron-electron collisions: a passage at distance b and speed v transfers momentum 2e²/(4πεbv), with ε = εsε₀. Summing squares over nv·2πb db gives ne⁴lnΛ/(2πε²v), where n is the density and Λ = 2k times the Debye length. If one third of this is assumed to act along the motion, D_E = ne⁴v lnΛ/(12πε²). At n = 10¹² cm⁻³, lnΛ = 7.7 and the time is about 190 ps. The factor of one third is generous: the Fokker-Planck coefficient for a Maxwellian background gives about twice this time.
- Phonon dispersion: a rough 6 meV drop to the zone boundary shifts the phonon energy by 0.03 meV at the largest q for 56→20 meV. Treating this shift δ as a random energy step at the mean optical collision rate Γ = 4.57 per ps gives D_E = ½Γδ², and the time is about 16,000 ps. Most collisions have smaller q and a smaller shift, so the true time is longer.
- Electric field: if each collision randomises direction, D_E = (eFv)²/(3Γ). Smearing matches the 2.25 ps settling time at 330 V/cm. Polar scattering favours small angles, so the true field is probably lower.

Adding the acoustic and electron-electron rates gives about 100 ps, or about 140 ps with the longer electron-electron time. The finite lifetime of the optical phonon shortens this. A lifetime of a few ps, typical at room temperature, spreads the phonon energy over a Lorentzian of half-width γ ≈ 0.1 meV. If this shape held at all energies and the collision rate did not depend on the phonon energy, the first harmonic would decay at the rate Γ[1 − exp(−2πγ/ħω)], in about 13 ps. Letting the rates follow the phonon energy gives about 9 ps if |M_q|² is held fixed, and leaves it near 13 ps if |M_q|² scales with ħω as in section 7. The far tails are uncertain, however, and cutting them off at 3 meV gives about 80 ps. Within the golden rule, these estimates make the ladder state a transient: at zero field it forms in roughly 2 ps and fades after a time between about 10 ps and a few tens of ps.

Collision broadening limits the use of the golden rule here. The mean collision rate of 4.57 per ps in the final state corresponds to 3.0 meV, small against the 36 meV period but not against the 5 meV packet width. The initial packet scatters at 8.6 per ps, or 5.7 meV, which exceeds that width. Finer structure in g has no secure meaning. Broadening could also make g decay, which the times above leave out. If each collision missed exact energy conservation by an independent Lorentzian error of half-width 1.5 meV, the rate formula above would give a decay time of about 1 ps, shorter than the settling time. Successive errors need not be independent, so this is not a prediction. It does mean that these estimates cannot establish a ladder plateau in real GaAs.

The other corrections estimated for this packet are small. The occupation stays below about 3×10⁻⁶, and phonon heating adds 2×10⁻⁷ per active mode on average. Polar emission favours small q, where the addition is up to about 200 times larger but still far below N = 0.33. A nonparabolicity of 0.6 per eV, at fixed ladder populations, moves the final mean energy from 39.6 to 40.9 meV. At most 0.1% of the electrons are above the assumed 290 meV upper-valley gap at any one time, and about 0.5% have been above it by 2.25 ps. Absorbing an intervalley phonon of roughly 28 meV lowers the threshold to about 262 meV, below the rung near 272 meV; the figures are then 0.4% and about 2%. Those that transfer can leave their ladder.

The chosen density is far below that of a doped transistor channel. The electron-electron smearing time scales as 1/(n lnΛ). At 10¹⁴ cm⁻³ the Debye length is ten times shorter, lnΛ falls to 5.4, and the estimate gives only about 3 ps. Even if the true time is three times longer, it is too close to the settling time for a clear ladder plateau. In silicon, several intervalley phonon energies act together, which removes the single period. The result therefore matters most for simulations that keep one optical phonon and elastic acoustic scattering: at zero field, a failure to thermalise is then expected from the model itself and need not be a coding error.

Numbers as computed

```
temperature: 300 K; kT: 25.85 meV
phonon energy: 36 meV; occupation N: 0.3306
mass: 0.067 m_e; eps_inf: 10.9; eps_static: 12.9
k-space model: 120 states, 4 ladders
stationary states, one phonon 36 meV: 4
stationary states, phonons 36 and 18 meV: 2
stationary states, phonons 36 and 27 meV: 1
dF/dt evolved / formula: 1.0000004
Pauli-blocked family, relative residual: 1.6e-15
unblocked form with blocking on, residual: 0.595
residual, g of period 36 meV: 7.5e-16
residual, g of period 30 meV: 0.415
absorption rate at 20 meV: 2.39 /ps
emission rate at 56 meV: 5.76 /ps
packet centre: 164 meV; standard deviation: 5 meV
mean energy at 0.0 ps: 164.00 meV
mean energy at 0.5 ps: 88.54 meV
mean energy at 1.0 ps: 56.20 meV
mean energy at 2.0 ps: 41.67 meV
mean energy at 5.0 ps: 39.60 meV
mean energy at 30.0 ps: 39.59 meV
mean energy at full equilibrium (grid): 38.76 meV
lowest single-ladder mean energy: 31.89 meV
highest single-ladder mean energy: 52.54 meV
time to come within 1% of ladder state: 2.25 ps
distance to ladder state at 30 ps: 7.5e-15
distance to full equilibrium at 30 ps: 0.445
g at offset 2.5 meV (equilibrium = 1): 0.0086
g at offset 11.5 meV (equilibrium = 1): 0.5797
g at offset 20.5 meV (equilibrium = 1): 2.8284
g at offset 29.5 meV (equilibrium = 1): 0.5760
temperature from f at 20.5 and 56.5 meV: 300.00 K
f(20.5 meV)/f(10.5 meV) at 30 ps: 4.79
electron density: 1e+12 cm^-3
acoustic inputs: 7.0 eV, 5300 kg/m^3, 5200 m/s
acoustic smearing time: 212 ps
Coulomb logarithm: 7.7
electron-electron smearing time: 190 ps
LO dispersion inputs: drop 6.0 meV, lattice 0.565 nm
LO energy shift at largest q, 56 to 20 meV: 0.030 meV
LO dispersion smearing time: 1.6e+04 ps
mean LO collision rate at 30 ps: 4.57 /ps
collision broadening hbar*rate: 3.01 meV
field that smears within settling time: 330 V/cm
largest occupation f during run: 3.0e-06
nonparabolicity input: 0.6 /eV
final mean energy, nonparabolic band: 40.92 meV
extra phonons per active mode: 2.0e-07
upper-valley gap input: 290 meV
largest fraction above upper-valley gap: 1.0e-03
```
